**Shear-lag release rate of a channel crack, compared with finite-element energies**

The program examines G = σ²ℓ/Ē with ℓ² = Ēht/μ, the energy released per unit area of new film crack by a long channel. Here σ, h and Ē are the film's tension, thickness and plane-strain modulus, and t and μ are the interlayer's thickness and shear modulus. One-dimensional finite elements assert the net release, the interlayer's share of the energy and the tanh law for parallel cracks at one spacing. A plan-view calculation asserts that the energy derivative reaches the steady value for a crack of half-length 4ℓ. Full plane-strain elasticity, extrapolated to large ℓ at fixed cut depth, gives 0.998 and 0.996 of the formula for two thickness ratios, and the program asserts agreement within 1 percent. It also asserts the logarithmic coefficient of the interlayer's bridging force within 15 percent; the output shows 1.033 at ℓ = 80t against a predicted 1.035, but the same cuts at ℓ = 320t give 1.05, so the agreement is good only to about 2 percent. For a nitride-like film on a polymer over silicon, the formula gives 1.95 J/m², and the output sizes the effects of bridging, base compliance, yielding, softening, heating and neighbouring cracks.

## Numerical check

```python
"""Steady channel cracking of a stiff film on a thin elastic interlayer.

Result under test:  G = sigma^2 ell / E_bar,  ell^2 = E_bar h t / mu
  G      energy released per unit area of new film crack
  sigma  film tension;  h film thickness;  E_bar = E/(1-nu^2) of the film
  t, mu  thickness and shear modulus of the interlayer (rigid base below)
The formula is compared with energies from finite elements:
  strip  : one-dimensional film on shear springs (wake of the channel)
  plan   : film seen from above, crack of finite length, energy derivative
  section: full plane-strain elasticity of film and interlayer; the crack
           enters the interlayer by a small depth called cut
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants

M_REF = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
K_REF = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
G_REF = np.array([[-3, -4, 1], [4, 0, -4], [-1, 4, 3]]) / 6
F_REF = np.array([1, 4, 1]) / 6


def line_matrices(edges, coeff):
    """Quadratic elements: integrals of c N'N', c N N, c N'N and c N."""
    n = 2 * len(edges) - 1
    stiff, mass, mixed = (np.zeros((n, n)) for _ in range(3))
    load = np.zeros(n)
    for e, (size, c) in enumerate(zip(np.diff(edges), coeff)):
        s = slice(2 * e, 2 * e + 3)
        stiff[s, s] += c * K_REF / size
        mass[s, s] += c * M_REF * size
        mixed[s, s] += c * G_REF
        load[s] += c * F_REF * size
    return stiff, mass, mixed, load


def node_positions(edges):
    nodes = np.empty(2 * len(edges) - 1)
    nodes[::2] = edges
    nodes[1::2] = (edges[1:] + edges[:-1]) / 2
    return nodes


def graded(length, first, growth):
    """Element edges from 0 to length, sizes growing geometrically."""
    n = int(np.ceil(np.log(1 + length * (growth - 1) / first)
                    / np.log(growth)))
    sizes = growth ** np.arange(n)
    return np.concatenate([[0], np.cumsum(sizes)]) * length / sizes.sum()


def energy_drop(x_edges, y_edges, c11, c12, c66, pull, hold_u, hold_v,
                spring=0.0):
    """Energy released in both mirror halves when the tension 'pull' on the
    face x = 0 is removed. Stiffnesses depend on y only."""
    kx, mx, gx, _ = line_matrices(x_edges, np.ones(len(x_edges) - 1))
    k11, m11, _, _ = line_matrices(y_edges, c11)
    _, _, g12, _ = line_matrices(y_edges, c12)
    k66, m66, g66, _ = line_matrices(y_edges, c66)
    _, m1, _, _ = line_matrices(y_edges, np.ones(len(y_edges) - 1))
    face = line_matrices(y_edges, pull)[3]

    def cross(a, b):
        return sp.kron(sp.csr_matrix(a), sp.csr_matrix(b), format="csr")

    bed = spring * cross(mx, m1)
    uu = cross(kx, m11) + cross(mx, k66) + bed
    vv = cross(mx, k11) + cross(kx, m66) + bed
    uv = cross(gx, g12.T) + cross(gx.T, g66)
    matrix = sp.bmat([[uu, uv], [uv.T, vv]], format="csr")
    xn, yn = node_positions(x_edges), node_positions(y_edges)
    x, y = np.repeat(xn, len(yn)), np.tile(yn, len(xn))
    free = np.flatnonzero(~np.concatenate([hold_u(x, y), hold_v(x, y)]))
    force = np.zeros(2 * len(x))
    force[:len(yn)] = face
    matrix, force = matrix[free][:, free].tocsc(), force[free]
    disp = spsolve(matrix, force, permc_spec="MMD_AT_PLUS_A")
    return 2 * force @ disp - disp @ (matrix @ disp)


def strip(half_gap):
    """Units ell = E_bar h = sigma h = 1. Returns release, interlayer energy."""
    edges = np.linspace(0, half_gap, 101)
    stiff, mass, _, _ = line_matrices(edges, np.ones(100))
    a, m = (stiff + mass)[:-1, :-1], mass[:-1, :-1]
    force = np.zeros(len(a))
    force[0] = 1
    u = np.linalg.solve(a, force)
    return 2 * force @ u - u @ a @ u, u @ m @ u


def plan_energy(half_length, nu):
    """Crack of given half-length seen from above; same units as strip."""
    xe, ye = graded(10.0, 0.05, 1.3), np.linspace(0, 9, 73)
    one = np.ones(len(ye) - 1)
    return energy_drop(
        xe, ye, one, nu * one, (1 - nu) / 2 * one, one,
        lambda x, y: ((x == 0) & (y > half_length - 1e-6)) | (x == xe[-1]),
        lambda x, y: (y == 0) | (y == ye[-1]), spring=1.0)


def section_ratio(h, t, e_bar, nu_film, mu, nu_layer, cut,
                  growth=1.3, cells=6, base=None):
    """Full-elasticity release divided by sigma^2 ell/E_bar.
    base = (shear modulus, Poisson ratio) replaces the rigid base."""
    ell = np.sqrt(e_bar * h * t / mu)
    first = cut / cells
    reach = 12 * ell if base is None else 40 * ell
    lower = t - cut - graded(t - cut, first, growth)[::-1]
    notch = np.linspace(t - cut, t, cells + 1)
    film = t + graded(h, first, growth)
    parts = [lower, notch[1:], film[1:]]
    counts = [len(lower) - 1 + cells, len(film) - 1]
    mu_film = e_bar * (1 - nu_film) / 2
    solids = [(mu, nu_layer), (mu_film, nu_film)]
    if base is not None:
        deep = -graded(reach, t / 4, growth)[::-1]
        parts = [deep[:-1]] + parts
        counts = [len(deep) - 1] + counts
        solids = [base] + solids
    z_edges = np.concatenate(parts)
    shear = np.repeat([s[0] for s in solids], counts)
    nu = np.repeat([s[1] for s in solids], counts)
    c12 = 2 * shear * nu / (1 - 2 * nu)
    pull = np.zeros(len(shear))
    pull[-counts[-1]:] = 1.0
    x_edges = graded(reach, first, growth)
    bottom, tip = z_edges[0], t - cut + 1e-3 * first
    drop = energy_drop(
        x_edges, z_edges, c12 + 2 * shear, c12, shear, pull,
        lambda x, z: (z == bottom) | ((x == 0) & (z < tip))
        | (x == x_edges[-1]),
        lambda x, z: z == bottom)
    return drop / h / (ell / e_bar)


# ---- wake of the channel: energy split and neighbouring cracks
release, stored = strip(15.0)
assert abs(release - 1) < 1e-3 and abs(stored - 0.5) < 1e-3
release_near, _ = strip(1.0)
assert abs(release_near - np.tanh(1.0)) < 1e-4
print("WAKE ENERGIES in units of sigma^2 h ell/E_bar")
print(f"net release, isolated crack        {release:.4f}")
print(f"stored in the interlayer           {stored:.4f}")
print(f"given up by the film               {release + stored:.4f}")
print(f"release at crack spacing 2 ell     {release_near:.4f}")

# ---- finite crack seen from above: energy derivative against half-length
print("PLAN VIEW, film Poisson ratio 0.25: G/(sigma^2 ell/E_bar)")
growth_curve = {}
for a in (0.25, 0.5, 1.0, 2.0, 4.0):
    step = 0.125
    growth_curve[a] = (plan_energy(a + step, 0.25)
                       - plan_energy(a - step, 0.25)) / (2 * step)
    print(f"half-length {a:4.2f} ell                {growth_curve[a]:.4f}")
assert abs(growth_curve[4.0] - 1) < 0.01
assert growth_curve[0.25] < growth_curve[4.0]

# ---- full elasticity tends to the formula as ell grows at fixed cut/t, h/t
print("FULL ELASTICITY, cut = t/16: G/(sigma^2 ell/E_bar)")
nu_i = 0.35
ratios = {}
for thick in (1.0, 2.0):
    for ell in (20.0, 40.0, 80.0):
        ratios[thick, ell] = section_ratio(thick, 1.0, 1.0, 0.25,
                                           thick / ell**2, nu_i, 1 / 16)
        print(f"h/t = {thick:.0f}, ell/t = {ell:.0f}"
              f"                {ratios[thick, ell]:.4f}")
    limit = 1 / (2 / ratios[thick, 80.0] - 1 / ratios[thick, 40.0])
    print(f"h/t = {thick:.0f}, extrapolated to infinite ell {limit:.4f}")
    assert abs(limit - 1) < 0.01
    assert abs(ratios[thick, 80.0] - 1) < abs(ratios[thick, 20.0] - 1)

# ---- logarithmic load taken by the interlayer bridging the crack
c_bridge = (2 / np.pi) * 4 * (1 - nu_i) / (3 - 4 * nu_i)
sharper = section_ratio(1.0, 1.0, 1.0, 0.25, 1 / 80.0**2, nu_i, 1 / 64)
c_found = (1 / sharper - 1 / ratios[1.0, 80.0]) * 80 / np.log(4)
print(f"bridge coefficient c, rigid-punch formula {c_bridge:.3f}")
print(f"bridge coefficient c, full elasticity     {c_found:.3f}")
assert abs(c_found / c_bridge - 1) < 0.15

# ---- worked example (rough typical values); lengths nm, moduli GPa
h, t, young, nu_f, mu = 500.0, 200.0, 200.0, 0.25, 1.0
sigma = 0.300
toughness, yield_shear = 5.0, 0.050
e_bar = young / (1 - nu_f**2)
ell = np.sqrt(e_bar * h * t / mu)
edge_shift = sigma * ell / e_bar
g_si = sigma**2 * ell / e_bar              # GPa nm = J/m^2
g_ev = g_si / constants.e * constants.angstrom**2
print("EXAMPLE: nitride-like film, glassy polymer, silicon wafer")
print(f"film h = {h:.0f} nm, E = {young:.0f} GPa, nu = {nu_f:.2f}, "
      f"stress = {1e3 * sigma:.0f} MPa")
print(f"interlayer t = {t:.0f} nm, mu = {mu:.1f} GPa, nu = {nu_i:.2f}")
print(f"E_bar                              {e_bar:.1f} GPa")
print(f"shear-lag length ell               {ell:.0f} nm")
print(f"t/ell and h/ell                    {t / ell:.4f}, {h / ell:.4f}")
print(f"crack opening                      {2 * edge_shift:.2f} nm")
print(f"release rate G                     {g_si:.3f} J/m^2")
print(f"release rate G, converted          {g_ev:.4f} eV/angstrom^2")
print(f"toughness taken (rough)            {toughness:.1f} J/m^2")
print(f"critical film stress               "
      f"{1e3 * np.sqrt(toughness * e_bar / ell):.0f} MPa")

print("NEGLECTED EFFECTS for these numbers")
example = {}
for cut in (5.0, 20.0, 80.0):
    example[cut] = section_ratio(h, t, e_bar, nu_f, mu, nu_i, cut)
    print(f"full elasticity / formula, cut {cut:2.0f} nm  {example[cut]:.3f}")
fine = section_ratio(h, t, e_bar, nu_f, mu, nu_i, 20.0,
                     growth=1.16, cells=12)
print(f"shift of the 20 nm value, finer mesh {fine - example[20.0]:+.5f}")
assert abs(fine - example[20.0]) < 0.005
assert example[5.0] < example[20.0] < example[80.0]
young_si, nu_si = 160.0, 0.22
silicon = (young_si / (2 * (1 + nu_si)), nu_si)
soft_base = section_ratio(h, t, e_bar, nu_f, mu, nu_i, 20.0, base=silicon)
print(f"base taken: E = {young_si:.0f} GPa, nu = {nu_si:.2f} (rough)")
print(f"same with elastic base, cut 20 nm  {soft_base:.3f}")
print(f"base factor on G                   {soft_base / example[20.0]:.3f}")
assert soft_base > example[20.0]
print(f"peak mean interlayer shear stress  {1e3 * sigma * h / ell:.1f} MPa")
print(f"interlayer shear yield (rough)     {1e3 * yield_shear:.0f} MPa")
print(f"elastic estimate of yielded reach  "
      f"{c_bridge * mu * edge_shift / yield_shear:.0f} nm")
soft_ell = np.sqrt(e_bar * h * t / (mu / 2))
print(f"G if the interlayer mu halves      "
      f"{sigma**2 * soft_ell / e_bar:.3f} J/m^2")
mismatch, heating = 1.0e-6, 100.0
extra = young / (1 - nu_f) * mismatch * heating
print(f"expansion mismatch (rough), heating  {mismatch:.1e} 1/K, "
      f"{heating:.0f} K")
print(f"thermal change of film stress      {1e3 * extra:.1f} MPa")
print(f"resulting factor on G              {(1 + extra / sigma)**2:.3f}")
print(f"1 percent loss spacing, rigid base "
      f"{2 * ell * np.arctanh(0.99):.0f} nm")
print("done: every assertion held")
```

It prints:

```
WAKE ENERGIES in units of sigma^2 h ell/E_bar
net release, isolated crack        1.0000
stored in the interlayer           0.5000
given up by the film               1.5000
release at crack spacing 2 ell     0.7616
PLAN VIEW, film Poisson ratio 0.25: G/(sigma^2 ell/E_bar)
half-length 0.25 ell                0.6199
half-length 0.50 ell                0.8923
half-length 1.00 ell                0.9962
half-length 2.00 ell                1.0007
half-length 4.00 ell                1.0000
FULL ELASTICITY, cut = t/16: G/(sigma^2 ell/E_bar)
h/t = 1, ell/t = 20                0.9036
h/t = 1, ell/t = 40                0.9453
h/t = 1, ell/t = 80                0.9710
h/t = 1, extrapolated to infinite ell 0.9981
h/t = 2, ell/t = 20                0.9155
h/t = 2, ell/t = 40                0.9485
h/t = 2, ell/t = 80                0.9718
h/t = 2, extrapolated to infinite ell 0.9964
bridge coefficient c, rigid-punch formula 1.035
bridge coefficient c, full elasticity     1.033
EXAMPLE: nitride-like film, glassy polymer, silicon wafer
film h = 500 nm, E = 200 GPa, nu = 0.25, stress = 300 MPa
interlayer t = 200 nm, mu = 1.0 GPa, nu = 0.35
E_bar                              213.3 GPa
shear-lag length ell               4619 nm
t/ell and h/ell                    0.0433, 0.1083
crack opening                      12.99 nm
release rate G                     1.949 J/m^2
release rate G, converted          0.1216 eV/angstrom^2
toughness taken (rough)            5.0 J/m^2
critical film stress               481 MPa
NEGLECTED EFFECTS for these numbers
full elasticity / formula, cut  5 nm  0.902
full elasticity / formula, cut 20 nm  0.944
full elasticity / formula, cut 80 nm  0.996
shift of the 20 nm value, finer mesh +0.00022
base taken: E = 160 GPa, nu = 0.22 (rough)
same with elastic base, cut 20 nm  1.029
base factor on G                   1.090
peak mean interlayer shear stress  32.5 MPa
interlayer shear yield (rough)     50 MPa
elastic estimate of yielded reach  134 nm
G if the interlayer mu halves      2.756 J/m^2
expansion mismatch (rough), heating  1.0e-06 1/K, 100 K
thermal change of film stress      26.7 MPa
resulting factor on G              1.186
1 percent loss spacing, rigid base 24449 nm
done: every assertion held
```
